**Ion-energy window for densification and displacement damage**

An ion of mass $m$ and energy $E$ transfers at most $\gamma E$ to a free atom of mass $M$, with $\gamma=4mM/(m+M)^2$; transfers between $E_r$ and $E_d$ fill open sites, and larger ones open them. The program asserts the transfer law and the displacement threshold against integrated particle trajectories. It also asserts that a relay atom improves the head-on transfer when its mass lies between those of ion and target, and it follows the He→O→Mn case by three-body motion. A site-by-site Monte Carlo calculation tests the hard-sphere open fraction $v$ and its fluence-independent break-even energy, and energy scans test that $v$ is smallest at $E_d/\gamma$. For Ar on the Mn sublattice of MnO, with chosen values $E_r=5$ eV and $E_d=25$ eV, the output puts the best energy at 25.6 eV for both hard spheres and a screened Coulomb potential. The break-even energies differ: 30.8 eV for hard spheres and 37.2 eV for the screened potential. These are results of a collision model without annealing, chemistry or sputtering, not measured process limits for MnO.

## Numerical verification

```python
"""Why moderate ion energy can densify a film and excessive energy damages it.

Result under test: an ion (mass m, energy E) gives a free atom (mass M) at most
gamma*E, gamma = 4 m M/(m+M)^2. Transfers T between E_r (rearrangement) and E_d
(stable displacement) fill open sites; T > E_d opens sites. For hard spheres the
open-site fraction v is then smallest at E = E_d/gamma, whatever the fluence.
A screened Coulomb potential shows what depends on the force law.
Units: eV, angstrom, atomic mass unit; time unit = angstrom*sqrt(amu/eV).
The energies E_r, E_d, the initial open fraction and the fluence are chosen.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from pyscf.data.elements import MASSES

Z = {"He": 2, "O": 8, "Ar": 18, "Mn": 25}
MASS = {name: float(MASSES[number]) for name, number in Z.items()}
E_R, E_D = 5.0, 25.0
V0, FLUENCE = 0.20, 0.40
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
COEF = np.array([0.18175, 0.50986, 0.28022, 0.02817])
DECAY = np.array([3.19980, 0.94229, 0.40290, 0.20162])


def gamma(m, M):
    return 4 * m * M / (m + M) ** 2


def screening_length(a, b):
    return 0.8854 * BOHR / (Z[a]**0.23 + Z[b]**0.23)


def potential(r, a, b):
    x = np.asarray(r) / screening_length(a, b)
    phi = np.exp(-np.multiply.outer(x, DECAY)) @ COEF
    return Z[a] * Z[b] * COULOMB * phi / r


def repulsive_force(r, a, b):
    length = screening_length(a, b)
    terms = COEF * np.exp(-DECAY * r / length)
    return Z[a] * Z[b] * COULOMB * np.sum(terms * (1/r**2 + DECAY/(length*r)))


def trajectory_energies(names, energy, impact=0.0):
    """Final lab kinetic energies; first atom is the ion, others start at rest."""
    n = len(names)
    masses = np.array([MASS[name] for name in names])
    position = np.zeros((n, 2))
    position[:, 0] = 12.0 * (np.arange(n) - 1)
    position[0, 1] = impact
    velocity = np.zeros((n, 2))
    velocity[0, 0] = np.sqrt(2 * energy / masses[0])

    def motion(_, y):
        q, w = y.reshape(2, n, 2)
        force = np.zeros((n, 2))
        for i in range(n):
            for j in range(i):
                d = q[i] - q[j]
                r = np.hypot(*d)
                f = repulsive_force(r, names[i], names[j]) * d / r
                force[i] += f
                force[j] -= f
        return np.concatenate([w.ravel(), (force / masses[:, None]).ravel()])

    start = np.concatenate([position.ravel(), velocity.ravel()])
    run = solve_ivp(motion, (0, 25), start, method="DOP853",
                    rtol=1e-9, atol=1e-10)
    assert run.success
    final = run.y[:, -1].reshape(2, n, 2)[1]
    return 0.5 * masses * np.sum(final**2, axis=1)


NODES, WEIGHTS = np.polynomial.legendre.leggauss(60)
ANGLE = np.pi / 4 * (NODES + 1)
SIN, COS = np.sin(ANGLE), np.cos(ANGLE)


def closest_approach(energy, b, ion, atom):
    e_cm = energy * MASS[atom] / (MASS[ion] + MASS[atom])
    return brentq(lambda r: 1 - potential(r, ion, atom)/e_cm - (b/r)**2,
                  1e-3, b + 10)


def transfer(energy, b, ion, atom):
    """Energy transfer from the classical scattering integral."""
    e_cm = energy * MASS[atom] / (MASS[ion] + MASS[atom])
    r0 = closest_approach(energy, b, ion, atom)
    radial = 1 - potential(r0 / SIN, ion, atom)/e_cm - (b * SIN / r0)**2
    integral = np.pi / 4 * np.sum(WEIGHTS * COS / np.sqrt(radial))
    theta = np.pi - 2 * b / r0 * integral
    return gamma(MASS[ion], MASS[atom]) * energy * np.sin(theta / 2)**2


G = gamma(MASS["Ar"], MASS["Mn"])
E_LOW, E_TH = E_R / G, E_D / G
RADIUS = closest_approach(E_TH, 0.0, "Ar", "Mn")
SIGMA0 = np.pi * RADIUS**2


def sigma_screened(energy, t_min):
    if G * energy <= t_min * (1 + 1e-12):
        return 0.0
    b = brentq(lambda x: transfer(energy, x, "Ar", "Mn") - t_min, 0, 8)
    return np.pi * b**2


def sigma_hard(energy, t_min):
    return SIGMA0 * max(0.0, 1 - t_min / (G * energy))


def open_fraction(energy, sigma, fluence=FLUENCE, v0=V0):
    s_r, s_d = sigma(energy, E_R), sigma(energy, E_D)
    if s_r == 0:
        return v0
    untouched = np.exp(-fluence * s_r)
    return v0 * untouched + s_d / s_r * (1 - untouched)


# Transfer law and bound against integrated lab-frame motion.
b_test, e_test = 0.8, 60.0
t_motion = trajectory_energies(["Ar", "Mn"], e_test, b_test)[1]
t_formula = transfer(e_test, b_test, "Ar", "Mn")
assert abs(t_motion / t_formula - 1) < 1e-4
for factor in (0.99, 1.01):
    recoil = trajectory_energies(["Ar", "Mn"], factor * E_TH)[1]
    assert (recoil > E_D) == (factor > 1)
    assert abs(recoil / (G * factor * E_TH) - 1) < 1e-5

# Relay through a lighter atom, from three-body motion.
g_he_mn = gamma(MASS["He"], MASS["Mn"])
g_he_o = gamma(MASS["He"], MASS["O"])
g_o_mn = gamma(MASS["O"], MASS["Mn"])
direct = trajectory_energies(["He", "Mn"], e_test)[1]
relay = trajectory_energies(["He", "O", "Mn"], e_test)[2]
assert abs(direct / (g_he_mn * e_test) - 1) < 1e-5
assert abs(relay / (g_he_o * g_o_mn * e_test) - 1) < 1e-5
assert direct < E_D < relay
rng = np.random.default_rng(7)
m1, m2, m3 = np.exp(rng.uniform(0, 5, (3, 5000)))
between = (m2 - m1) * (m3 - m2) > 0
assert np.all((gamma(m1, m2) * gamma(m2, m3) > gamma(m1, m3)) == between)


def simulate_sites(energy, fluence, count=300000):
    """Follow every hit on every site; recoil from the contact impulse."""
    is_open = rng.random(count) < V0
    hits = rng.poisson(fluence * SIGMA0, count)
    m, M = MASS["Ar"], MASS["Mn"]
    speed = np.sqrt(2 * energy / m)
    for j in range(hits.max()):
        cosine = np.sqrt(1 - rng.random(count))
        impulse = 2 * m * M / (m + M) * speed * cosine
        t = impulse**2 / (2 * M)
        is_open[(hits > j) & (t > E_R) & (t <= E_D)] = False
        is_open[(hits > j) & (t > E_D)] = True
    return is_open.mean()


# Open-site law, its minimum and the fluence-free break-even energy.
mc_energy = 60.0
mc_value = simulate_sites(mc_energy, FLUENCE)
for energy in (15.0, 28.0):
    assert abs(simulate_sites(energy, FLUENCE)
               - open_fraction(energy, sigma_hard)) < 0.005
assert abs(mc_value - open_fraction(mc_energy, sigma_hard)) < 0.005
even_hard = (E_D - V0 * E_R) / (1 - V0) / G
for scale in (0.3, 2.0):
    assert abs(simulate_sites(even_hard, scale * FLUENCE) - V0) < 0.005
scan = E_TH * np.linspace(0.3, 6, 571)
for v_start in (0.05, 0.2, 0.9):
    for scale in (0.1, 1.0, 5.0):
        values = [open_fraction(e, sigma_hard, scale * FLUENCE, v_start)
                  for e in scan]
        assert abs(scan[np.argmin(values)] / E_TH - 1) < 0.0101

# Softer force law: best energy below or at the same displacement threshold.
best = minimize_scalar(lambda e: -sigma_screened(e, E_R),
                       bounds=(E_LOW * 1.001, E_TH), method="bounded",
                       options={"xatol": 1e-4})
e_best = best.x
v_best = open_fraction(e_best, sigma_screened)
below = np.linspace(E_LOW * 1.01, E_TH, 25)
above = np.linspace(E_TH * 1.01, 120, 40)
assert all(open_fraction(e, sigma_screened) >= v_best - 1e-6 for e in below)
assert all(open_fraction(e, sigma_screened) > v_best for e in above)
even_soft = brentq(lambda e: sigma_screened(e, E_D)
                   - V0 * sigma_screened(e, E_R), E_TH * 1.0001, 120)
assert abs(open_fraction(even_soft, sigma_screened, 3 * FLUENCE) - V0) < 1e-6

print("Chosen: E_r = %.1f eV, E_d = %.1f eV" % (E_R, E_D))
print("Chosen: v0 = %.2f, fluence = %.2f ions/A^2" % (V0, FLUENCE))
for name in Z:
    print("mass %s = %.3f u" % (name, MASS[name]))
for ion in ("Ar", "He"):
    for atom in ("Mn", "O"):
        g = gamma(MASS[ion], MASS[atom])
        print("%s->%s: gamma = %.4f, E_r/gamma = %.2f eV, E_d/gamma = %.2f eV"
              % (ion, atom, g, E_R / g, E_D / g))
print("O->Mn: gamma = %.4f" % g_o_mn)
print("He->O->Mn: product = %.4f, threshold = %.2f eV"
      % (g_he_o * g_o_mn, E_D / (g_he_o * g_o_mn)))
print("Ar->O->Mn: product = %.4f" % (gamma(MASS["Ar"], MASS["O"]) * g_o_mn))
print("He at %.0f eV, motion: Mn gets %.2f eV direct, %.2f eV by relay"
      % (e_test, direct, relay))
print("Ar->Mn at %.0f eV, b = %.1f A: T = %.3f eV (motion), %.3f eV (formula)"
      % (e_test, b_test, t_motion, t_formula))
print("Hard-sphere radius sum = %.3f A, area = %.3f A^2" % (RADIUS, SIGMA0))
print("Mean hits per site, hard spheres = %.3f" % (FLUENCE * SIGMA0))
print("Ar on Mn sublattice; cross sections in A^2, v = open fraction")
for energy in (10.0, 15.0, E_TH, 28.0, 40.0, 60.0, 100.0):
    for label, sigma in (("hard", sigma_hard), ("screened", sigma_screened)):
        s_r, s_d = sigma(energy, E_R), sigma(energy, E_D)
        print("E = %.2f eV %s: sigma_r = %.3f, sigma_d = %.3f, s = %.3f, v = %.4f"
              % (energy, label, s_r, s_d, s_d / s_r,
                 open_fraction(energy, sigma)))
print("Monte Carlo v at %.0f eV, hard spheres = %.3f" % (mc_energy, mc_value))
print("Best energy: hard %.2f eV, screened %.2f eV" % (E_TH, e_best))
print("v at best energy: hard %.4f, screened %.4f"
      % (open_fraction(E_TH, sigma_hard), v_best))
print("Break-even energy: hard %.2f eV, screened %.2f eV"
      % (even_hard, even_soft))
print("all assertions hold")
```

Printed output:

```
Chosen: E_r = 5.0 eV, E_d = 25.0 eV
Chosen: v0 = 0.20, fluence = 0.40 ions/A^2
mass He = 4.003 u
mass O = 15.999 u
mass Ar = 39.948 u
mass Mn = 54.938 u
Ar->Mn: gamma = 0.9750, E_r/gamma = 5.13 eV, E_d/gamma = 25.64 eV
Ar->O: gamma = 0.8168, E_r/gamma = 6.12 eV, E_d/gamma = 30.61 eV
He->Mn: gamma = 0.2532, E_r/gamma = 19.75 eV, E_d/gamma = 98.74 eV
He->O: gamma = 0.6403, E_r/gamma = 7.81 eV, E_d/gamma = 39.05 eV
O->Mn: gamma = 0.6987
He->O->Mn: product = 0.4473, threshold = 55.88 eV
Ar->O->Mn: product = 0.5707
He at 60 eV, motion: Mn gets 15.19 eV direct, 26.84 eV by relay
Ar->Mn at 60 eV, b = 0.8 A: T = 29.632 eV (motion), 29.632 eV (formula)
Hard-sphere radius sum = 1.515 A, area = 7.213 A^2
Mean hits per site, hard spheres = 2.885
Ar on Mn sublattice; cross sections in A^2, v = open fraction
E = 10.00 eV hard: sigma_r = 3.514, sigma_d = 0.000, s = 0.000, v = 0.0490
E = 10.00 eV screened: sigma_r = 4.302, sigma_d = 0.000, s = 0.000, v = 0.0358
E = 15.00 eV hard: sigma_r = 4.747, sigma_d = 0.000, s = 0.000, v = 0.0299
E = 15.00 eV screened: sigma_r = 5.694, sigma_d = 0.000, s = 0.000, v = 0.0205
E = 25.64 eV hard: sigma_r = 5.771, sigma_d = 0.000, s = 0.000, v = 0.0199
E = 25.64 eV screened: sigma_r = 6.668, sigma_d = 0.000, s = 0.000, v = 0.0139
E = 28.00 eV hard: sigma_r = 5.892, sigma_d = 0.608, s = 0.103, v = 0.1124
E = 28.00 eV screened: sigma_r = 6.759, sigma_d = 0.382, s = 0.057, v = 0.0662
E = 40.00 eV hard: sigma_r = 6.289, sigma_d = 2.590, s = 0.412, v = 0.3947
E = 40.00 eV screened: sigma_r = 6.979, sigma_d = 1.605, s = 0.230, v = 0.2281
E = 60.00 eV hard: sigma_r = 6.597, sigma_d = 4.131, s = 0.626, v = 0.5957
E = 60.00 eV screened: sigma_r = 7.006, sigma_d = 2.499, s = 0.357, v = 0.3472
E = 100.00 eV hard: sigma_r = 6.843, sigma_d = 5.364, s = 0.784, v = 0.7460
E = 100.00 eV screened: sigma_r = 6.811, sigma_d = 3.112, s = 0.457, v = 0.4401
Monte Carlo v at 60 eV, hard spheres = 0.595
Best energy: hard 25.64 eV, screened 25.64 eV
v at best energy: hard 0.0199, screened 0.0139
Break-even energy: hard 30.77 eV, screened 37.16 eV
all assertions hold
```
